\section*{Effective band-gap widening: limits and scaling}

\textbf{Student:} For an inversion layer, van Dort's model widens the silicon gap by
\begin{equation}
\Delta E_g=E_0+qF_s\,(z_{\rm qm}-z_{\rm cl})=\tfrac53E_0-kT .
\label{rule}
\end{equation}
People call this an $F_s^{2/3}$ law. The last term contains no field at all. Which is it?

\textbf{Lecturer:} It becomes an $F_s^{2/3}$ law when $E_0\gg kT$. Let us fix the premises first. The oxide is a hard wall at $z=0$, and $z$ runs into the silicon. The field has constant magnitude $F_s$ across the layer, $q>0$, and energies count from the conduction-band edge at the interface. There is one ladder of levels with mass $m$ normal to the interface, filled by Boltzmann statistics. The levels are
\begin{equation}
E_i=\alpha_i\,\varepsilon_F,\qquad
\varepsilon_F=\left(\frac{\hbar^2q^2F_s^2}{2m}\right)^{1/3},\qquad \mathrm{Ai}(-\alpha_i)=0,
\end{equation}
with $\alpha_0=$ 2.338 and $\alpha_1=$ 4.088.

\textbf{Student:} And the factor $5/3$?

\textbf{Lecturer:} For a linear potential the virial theorem gives $2\langle T\rangle=\langle V\rangle$, so $\langle V\rangle=2E_0/3$ and $z_{\rm qm}=2E_0/(3qF_s)$. The classical density $e^{-qF_sz/kT}$ has its centroid at $z_{\rm cl}=kT/(qF_s)$. Insert both and (\ref{rule}) follows.

\textbf{Student:} But $E_0$ already contains $\langle V\rangle$. You count it twice.

\textbf{Lecturer:} It does appear twice. The sum is therefore not an eigenvalue. It is the model's rule for the extra band bending: one share for the raised level, one for the displaced layer.

\subsection*{One dimensionless group}

\textbf{Student:} Then how many parameters do I have to scan?

\textbf{Lecturer:} One. The well contains $\hbar$, $m$, $qF_s$ and $kT$, four quantities built from mass, length and time. They form a single dimensionless group,
\begin{equation}
t=\frac{\varepsilon_F}{kT}=\left(\frac{F_s}{F_1}\right)^{2/3},\qquad
F_1=\frac{\sqrt{2m}\,(kT)^{3/2}}{\hbar q}.
\end{equation}
Any widening built from this well is $kT$ times a function of $t$. The rule reads $\Delta E_g/kT=5\alpha_0t/3-1$.

\textbf{Student:} Let $\hbar\to0$. Then $t\to0$ and your quantum widening becomes $-kT$. A classical layer should have none.

\textbf{Lecturer:} The objection is right. The rule puts all electrons in the ground level, and at small $t$ the thermal energy exceeds the level spacing. We need the sum over levels,
\begin{equation}
Z(t)=\sum_i e^{-\alpha_it}.
\end{equation}
Let $N_{\rm qm}$ and $N_{\rm cl}$ be the quantum and classical sheet densities at the same surface potential. The motion along the interface contributes the same factor to both. The classical phase-space integral gives $1/(2\sqrt\pi\,t^{3/2})$ in place of $Z$, so
\begin{equation}
\frac{N_{\rm qm}}{N_{\rm cl}}=2\sqrt\pi\,t^{3/2}Z(t).
\end{equation}
I now extend the rule: the level share becomes $-kT\ln(N_{\rm qm}/N_{\rm cl})$, and the centroid is averaged over the levels. The virial theorem holds for each level, hence
\begin{equation}
\frac{W}{kT}=-\ln\!\left[2\sqrt\pi\,t^{3/2}Z\right]-\frac{2t}{3}\frac{Z'}{Z}-1 .
\label{all}
\end{equation}

\subsection*{Small $t$: weak field, hot layer, heavy electron}

\textbf{Student:} Does $W$ vanish classically?

\textbf{Lecturer:} Let us derive it. In a weak field the states near the wall are $\sin kz$. Their thermal average gives a density proportional to $1-e^{-4\pi z^2/\lambda^2}$, where $\lambda=\hbar\sqrt{2\pi/(mkT)}$. When $\lambda\ll kT/(qF_s)$, multiply by the classical profile:
\begin{equation}
n(z)\propto\left(1-e^{-4\pi z^2/\lambda^2}\right)e^{-qF_sz/kT}.
\end{equation}
To first order in $\lambda$ the integral falls from $kT/(qF_s)$ to $kT/(qF_s)-\lambda/4$. The first moment changes at order $\lambda^2$, so the centroid moves outward by $\lambda/4$.

\textbf{Student:} So the wall removes a layer of thickness $\lambda/4$, and that costs twice?

\textbf{Lecturer:} Yes, once in the density and once in the centroid. Each share is $qF_s\lambda/4$, and
\begin{equation}
W\simeq\tfrac12\,qF_s\lambda=\sqrt\pi\,t^{3/2}\,kT .
\label{lin}
\end{equation}
This is the leading correction to the classical value zero. It is linear in the field.

\subsection*{Large $t$: strong field, cold layer, light electron}

\textbf{Student:} At the other end I expect (\ref{rule}) back.

\textbf{Lecturer:} To leading order you get it. Keep two levels in $Z$ and write $\delta=(\alpha_1-\alpha_0)t$. Expanding (\ref{all}) to first order in $e^{-\delta}$ gives
\begin{equation}
\frac{W}{kT}\simeq\frac53\alpha_0t-1-\ln\!\left(2\sqrt\pi\,t^{3/2}\right)
+\left(\frac{2\delta}{3}-1\right)e^{-\delta}.
\label{one}
\end{equation}

\textbf{Student:} There is a logarithm that the rule does not have.

\textbf{Lecturer:} It compares the number of thermally accessible classical states with one level. The rule uses $E_0$ itself as the level share and drops this term. Both expressions tend to $5E_0/3$, because $\ln t$ grows more slowly than $t$.

\textbf{Student:} Then what slope would I read off a log-log plot of the rule?

\textbf{Lecturer:} Differentiate it:
\begin{equation}
\frac{d\ln\Delta E_g}{d\ln F_s}=\frac23\,\frac{5E_0/3}{5E_0/3-kT}.
\label{slope}
\end{equation}
Where the rule is positive, this exceeds $2/3$, and it approaches $2/3$ from above as $E_0/kT$ grows.

For doping, take the depletion field with the inversion charge left out, $F_s=\sqrt{2qN_A\psi_s/\varepsilon_s}$, where $\psi_s$ is the surface band bending and $\varepsilon_s$ the permittivity of silicon. With the other parameters held fixed, the leading powers are:

\begin{center}
\begin{tabular}{lcc}
Parameter & small $t$ & large $t$\\ \hline
$F_s$ & $1$ & $2/3$\\
$N_A$ or $\psi_s$ & $1/2$ & $1/3$\\
$m$ & $-1/2$ & $-1/3$\\
$T$ & $-1/2$ & $0$\\
$\varepsilon_s$ & $-1/2$ & $-1/3$
\end{tabular}
\end{center}

\subsection*{The form with $13/9$}

\textbf{Student:} The power of $T$ at large $t$ is zero. Yet van Dort's working formula has temperature in it:
\begin{equation}
\Delta E_g=\frac{13}{9}\,\beta\left(\frac{\varepsilon_s}{4kT}\right)^{1/3}F_s^{2/3}.
\label{vd}
\end{equation}

\textbf{Lecturer:} Match the part after $13/9$ to $E_0$:
\begin{equation}
\beta=\alpha_0\left(\frac{\hbar^2q^2}{2m}\,\frac{4kT}{\varepsilon_s}\right)^{1/3}.
\end{equation}
So $\beta$ must grow as $T^{1/3}$ to leave the Airy level independent of temperature. If you freeze it at $T_r$, the widening at $T$ acquires a factor $(T_r/T)^{1/3}$ that the well does not contain.

\textbf{Student:} And why $13/9$ instead of $5/3$?

\textbf{Lecturer:} That form sets the centroid share to $4E_0/9$, where the Airy calculation gives $2E_0/3-kT$. The two agree at $E_0=9kT/2$. Below that, the $13/9$ form exceeds (\ref{rule}) by $kT-2E_0/9$.

\subsection*{A silicon nMOS layer}

\textbf{Student:} Numbers, please. My device has $N_A=$ 3 × 10¹⁷ cm$^{-3}$ at 400 K.

\textbf{Lecturer:} I use the compiled static dielectric constant 11.7 (Ioffe Institute, 300 K) and assume that it holds at your temperature. I also assume $\psi_s=$ 0.75 V and a normal mass of 0.9 free-electron masses. The results belong to this model. The field is 0.0264 V/nm, $\varepsilon_F$ is 30.9 meV and $kT$ is 34.5 meV, so $t=$ 0.896. The ground level lies at 72.2 meV.

\begin{center}
\begin{tabular}{lc}
Expression & widening (meV)\\ \hline
Ground-level rule (\ref{rule}) & 85.9\\
$13/9$ form, $\beta$ matched at 400 K & 104\\
$13/9$ form, $\beta$ matched at 300 K & 94.8\\
All levels (\ref{all}) & 50.1\\
Linear law (\ref{lin}) & 51.8\\
Large-$t$ law (\ref{one}) without $e^{-\delta}$ term & 47.9
\end{tabular}
\end{center}

The third line takes 300 K as an assumed calibration temperature, which gives $\beta=$ 0.442 eV nm.

\textbf{Student:} The ground-level rule is well above the full sum. So it fails here?

\textbf{Lecturer:} As an approximation to (\ref{all}) it overshoots, by a factor of 1.71. The dropped logarithm lowers the rule by 37.9 meV, which is more than the whole difference. The excited levels, of which the first holds 0.208 of the ground-level population, raise the result again by 2.2 meV. The linear law and the large-$t$ law with its logarithm both lie within a tenth of the full sum.

\textbf{Student:} That sounds like a crossover.

\textbf{Lecturer:} Define the crossover as the point where those two laws intersect. Since $t\propto N_A^{1/3}$ at fixed $\psi_s$, each value of $t$ also fixes a doping ratio relative to your device:

\begin{center}
\begin{tabular}{lccc}
Condition at 400 K & $t$ & $F_s$ (V/nm) & doping ratio\\ \hline
Rule (\ref{rule}) crosses zero & 0.257 & 0.00404 & 0.0235\\
Linear and large-$t$ laws meet & 0.624 & 0.0153 & 0.337\\
$13/9$ form meets (\ref{rule}) & 1.92 & 0.0830 & 9.91
\end{tabular}
\end{center}

Your layer sits between the last two rows. The local exponent (\ref{slope}) of the rule is 0.934 there, so a fit with $2/3$ would misread its field dependence.

\subsection*{What the carrier density sees}

\textbf{Student:} Last complaint. The model inserts
\begin{equation}
n_i^*=n_i\,e^{-\Delta E_g/2kT}.
\end{equation}
If the conduction edge rises by $\Delta E_g$, the electron density should fall by $e^{-\Delta E_g/kT}$. Where is the other half?

\textbf{Lecturer:} In the square. In equilibrium, with bulk hole density $N_A$ and a fixed valence edge, the surface density is
\begin{equation}
n_s=\frac{(n_i^*)^2}{N_A}\,e^{q\psi_s/kT}=\frac{n_i^2}{N_A}\,e^{(q\psi_s-\Delta E_g)/kT}.
\end{equation}
To restore the same $n_s$, the bending must grow by $\Delta E_g/q$. If you insert $n_i^*$ once and leave the intrinsic level where it was, you lose half of that shift.

\textbf{Student:} And in my device?

\textbf{Lecturer:} The rule multiplies $n_i$ by 0.288 and $n_s$ by 0.0828. With the all-level $W$ in its place, the factors are 0.483 and 0.234.

\textbf{Student:} What happens to the rule's factor deep in the quantum regime?

\textbf{Lecturer:} It becomes
\begin{equation}
\frac{n_i^*}{n_i}=e^{1/2}\,e^{-5E_0/6kT}.
\end{equation}
The $-kT$ fades against $5E_0/3$ in the energy, but in the density it leaves a factor $e^{1/2}$ at any $t$. A pure $F_s^{2/3}$ law with coefficient $5/3$ gets the leading energy right and still misses that factor.